\section*{Building a Heralded Nonlinear Sign Gate from Three Optical Modes}

\section{Two photons that ignore each other}

Two photons at 1550 nm travel together along a silicon waveguide. For a quantum gate we want the pair to acquire a minus sign that neither photon acquires alone:
\begin{equation}
c_0|0\rangle+c_1|1\rangle+c_2|2\rangle\;\longrightarrow\;c_0|0\rangle+c_1|1\rangle-c_2|2\rangle .
\label{eq:goal}
\end{equation}
A phase shifter cannot do this. It gives $|n\rangle$ the phase $n\varphi$, so leaving $|1\rangle$ alone requires $\varphi$ to be a multiple of $2\pi$, and then $|2\rangle$ is unchanged too. The phases $0,0,\pi$ are not linear in $n$.

The Kerr effect of silicon does give a phase nonlinear in $n$. Its size for one photon is estimated by treating the photon as a pulse of duration $\tau$ in a mode of area $A$:
\begin{equation}
\varphi_{\rm K}\approx\frac{2\pi}{\lambda_0}\,n_2\,\ell\,\frac{\hbar\omega}{\tau A}.
\end{equation}
With the rough values $n_2=5\times10^{-18}$ m$^2$/W, $A=0.1\ \mu$m$^2$, $\tau=10$ ps and $\ell=1$ mm, a photon of 0.800 eV gives $\varphi_{\rm K}\approx2.6\times10^{-9}$ rad. A phase of $\pi$ is about $10^9$ times larger. Here the sign will come instead from interference with an extra photon, followed by a measurement.

\section{Simplest case: one coupler, one extra photon}

Put the signal in mode 1 and one ancilla photon in mode 2. A lossless linear circuit acts on creation operators as
\begin{equation}
a_i^\dagger\to\sum_j U_{ji}\,a_j^\dagger ,\qquad U^\dagger U=1 .
\label{eq:conv}
\end{equation}
It leaves the vacuum unchanged, so a state is transformed by replacing each creation operator in it. We keep a run when exactly one photon leaves in mode 2. Photon number is conserved, so a signal that entered with $n$ photons then leaves with $n$. Let $A_n$ be the amplitude of this event.

Take the coupler $U_{11}=U_{22}=\cos\theta$, $U_{12}=-U_{21}=\sin\theta$. For $n=0$ the ancilla must stay in its mode, so $A_0=\cos\theta$. For $n=1$ both photons stay or both change places:
\begin{equation}
A_1=U_{11}U_{22}+U_{12}U_{21}=\cos^2\theta-\sin^2\theta .
\end{equation}
At $\theta=0$ this is 1, as it must be. At $\theta=45^\circ$ it vanishes: two identical photons on a balanced coupler never leave by separate ports. The two histories thus interfere with opposite signs, and their balance can depend on $n$.

\subsection*{Any number of photons, any number of empty modes}

Add a third mode that enters empty and must be found empty. The input $|n,1,0\rangle=(n!)^{-1/2}(a_1^\dagger)^na_2^\dagger|{\rm vac}\rangle$ becomes
\begin{equation}
\frac{1}{\sqrt{n!}}\Big(\sum_jU_{j1}a_j^\dagger\Big)^{n}\Big(\sum_jU_{j2}a_j^\dagger\Big)|{\rm vac}\rangle .
\end{equation}
Terms containing $a_3^\dagger$ fail the herald. Among the others we need $(a_1^\dagger)^na_2^\dagger$. The factor $a_2^\dagger$ comes either from the last bracket, with coefficient $U_{11}^nU_{22}$, or from one of the $n$ equal brackets, with coefficient $nU_{11}^{n-1}U_{21}U_{12}$. Since $(a_1^\dagger)^na_2^\dagger|{\rm vac}\rangle=\sqrt{n!}\,|n,1,0\rangle$, the factorials cancel:
\begin{equation}
A_n=U_{11}^{\,n-1}\left(U_{11}U_{22}+n\,U_{12}U_{21}\right),\qquad A_0=U_{22}.
\label{eq:An}
\end{equation}
Further empty modes that must stay empty do not alter this.

Two limits: for $U=1$ every $A_n$ equals 1, and for $n=1$ the coupler result returns. As a test on a case without symmetry, a random complex $3\times3$ unitary was written as $U=e^{-ih}$, and the many-photon state was evolved with $H=\sum_{ij}h_{ij}a_i^\dagger a_j$. The amplitudes for $n=0,1,2,3$ agreed with (\ref{eq:An}) to within $10^{-10}$.

\section{The sign conditions}

The goal (\ref{eq:goal}) requires $A_0=A_1=-A_2=\lambda$ with $\lambda\neq0$. A common phase of $\lambda$ is unobservable, and $|\lambda|^2$ will be the success probability. Write $u=U_{11}$ and $p=U_{12}U_{21}$. The first two conditions give
\begin{equation}
U_{22}=\lambda,\qquad u\lambda+p=\lambda\;\Rightarrow\;p=(1-u)\lambda .
\end{equation}
Inserting these in the third,
\begin{equation}
-\lambda=u(u\lambda+2p)=\lambda u\,[u+2(1-u)]=\lambda(2u-u^2),
\end{equation}
so $u^2-2u-1=0$ and $u=1\pm\sqrt2$. An element of a unitary matrix cannot exceed 1 in modulus, which leaves
\begin{equation}
U_{11}=1-\sqrt2\approx-0.414,\qquad U_{12}U_{21}=\sqrt2\,\lambda .
\label{eq:cond}
\end{equation}

\subsection*{Return to two modes: why they fail}

In a $2\times2$ unitary $|U_{22}|=|U_{11}|$ and $|U_{12}|=|U_{21}|$, because rows and columns have unit norm. With (\ref{eq:cond}) this means $|\lambda|=\sqrt2-1$, and the product would have to satisfy two different demands:
\begin{equation}
|U_{12}U_{21}|=1-u^2=2\sqrt2-2\approx0.828,\qquad
\sqrt2\,|\lambda|=2-\sqrt2\approx0.586 .
\end{equation}
They disagree, so one coupler with phase shifters cannot be the gate.

The distance from success can be measured by $|A_1/A_0-1|+|A_2/A_0+1|$. A scan in steps of $1^\circ$ in $\theta$ and $5^\circ$ in a phase on output 1 gives a smallest value of 0.250. This value occurs, for instance, at $\theta=60^\circ$ with phase $180^\circ$. There $U_{11}=-\tfrac12$, $U_{22}=\tfrac12$ and $p=\tfrac34$, so (\ref{eq:An}) gives $A_0=A_1=\tfrac12$ but $A_2=-\tfrac58$. The signs are right and one magnitude is wrong. The missing freedom is a place to discard amplitude: a third mode.

\section{How large can the success probability be?}

Let the circuit have any number of further modes, all entering empty and required to leave empty. Only the block
\begin{equation}
M=\begin{pmatrix}u&x\\y&\lambda\end{pmatrix},\qquad xy=\sqrt2\,\lambda,
\end{equation}
enters the amplitudes. Because $U$ preserves lengths, its block $M$ cannot lengthen a vector, so the eigenvalues $m_1,m_2$ of $M^\dagger M$ lie between 0 and 1. Hence
\begin{equation}
(1-m_1)(1-m_2)=1-{\rm tr}\,M^\dagger M+|\det M|^2\ge0 .
\label{eq:det}
\end{equation}
Set $L=|\lambda|$. The ingredients are
\begin{align}
\det M&=u\lambda-xy=(1-2\sqrt2)\lambda,\\
{\rm tr}\,M^\dagger M&=u^2+|x|^2+|y|^2+L^2\ge u^2+2\sqrt2\,L+L^2,
\end{align}
where $|x|^2+|y|^2\ge2|xy|$ was used. With $1-u^2=2\sqrt2-2$ and $(1-2\sqrt2)^2-1=8-4\sqrt2$, inequality (\ref{eq:det}) implies, after division by 2,
\begin{equation}
(4-2\sqrt2)L^2-\sqrt2\,L+\sqrt2-1
=(4-2\sqrt2)\Big(L-\tfrac12\Big)\Big(L-\tfrac1{\sqrt2}\Big)\ge0 .
\end{equation}
Therefore $L\le1/2$ or $L\ge1/\sqrt2$. The second range is excluded by the norms of the first row and column: $|x|^2$ and $|y|^2$ are each at most $1-u^2$, so
\begin{equation}
\sqrt2\,L=|x||y|\le2\sqrt2-2\;\Rightarrow\;L\le2-\sqrt2\approx0.586<\tfrac1{\sqrt2}.
\end{equation}
Thus
\begin{equation}
P=|\lambda|^2\le\tfrac14 .
\end{equation}

This bound holds for one ancilla photon, one fixed herald pattern and no correction conditioned on other patterns. It says nothing about schemes outside this class.

A numerical search over four-mode unitaries maximized the real part of $A_0$ under the sign conditions, with amplitudes computed from permanents. A phase shifter on output 2 can make $\lambda$ real and positive without disturbing the conditions, so this is the same as maximizing $|A_0|$. Of twelve random starts, four ended on a usable gate, meaning sign conditions met to $10^{-6}$ and $|A_0|>0.05$. The best had $P=0.25000$, and all four had $U_{11}=1-\sqrt2$ to within $10^{-4}$. The search supports the bound; the inequality proves it.

\section{Reaching the bound with three modes}

At $L=1/2$ the polynomial vanishes, so every inequality leading to it must be an equality. In particular $|x|=|y|$, and $|xy|=1/\sqrt2$ gives $|x|=|y|=2^{-1/4}$. We choose all elements of $M$ real and positive except $u$, and try a reflection,
\begin{equation}
U=1-2vv^{T},\qquad v^Tv=1,
\label{eq:refl}
\end{equation}
which is unitary because $UU^T=1-4vv^T+4v(v^Tv)v^T=1$. The diagonal elements fix
\begin{equation}
v_1^2=\frac{1-U_{11}}2=\frac1{\sqrt2},\qquad v_2^2=\frac{1-U_{22}}2=\frac14,
\end{equation}
and normalization fixes $v_3^2=\frac34-\frac1{\sqrt2}=\big(\frac{\sqrt2-1}2\big)^2$. The remaining demand $U_{12}=-2v_1v_2=+2^{-1/4}$ is met by giving $v_1$ and $v_2$ opposite signs. The sign of $v_3$ is free, and we take
\begin{equation}
v=\Big(2^{-1/4},\,-\tfrac12,\,-\tfrac{\sqrt2-1}2\Big).
\end{equation}
The matrix is
\begin{equation}
U=\begin{pmatrix}
1-\sqrt2&2^{-1/4}&2^{-1/4}(\sqrt2-1)\\
2^{-1/4}&\frac12&\frac12-\frac1{\sqrt2}\\
2^{-1/4}(\sqrt2-1)&\frac12-\frac1{\sqrt2}&\sqrt2-\frac12
\end{pmatrix}.
\end{equation}
Substitution in (\ref{eq:An}), with $U_{12}U_{21}=1/\sqrt2$, gives
\begin{align}
A_0&=\tfrac12,\\
A_1&=\tfrac{1-\sqrt2}2+\tfrac1{\sqrt2}=\tfrac12,\\
A_2&=(1-\sqrt2)\Big(\tfrac{1-\sqrt2}2+\sqrt2\Big)=\tfrac{(1-\sqrt2)(1+\sqrt2)}2=-\tfrac12 .
\end{align}

The interference is visible in the separate terms. For one signal photon, the history in which both photons keep their modes contributes $-0.207$, and the exchange contributes $+0.707$. For two, the first contributes $+0.086$ and the exchanges $-0.586$. Each sum has size 0.5, but the sign of the dominant exchange term has followed the extra factor $U_{11}<0$.

\subsection*{What the circuit does, and where the gate stops}

Define the delocalized mode $b^\dagger=\sum_jv_ja_j^\dagger$. Equation (\ref{eq:refl}) sends $a_i^\dagger$ to $a_i^\dagger-2v_ib^\dagger$: it reverses $b^\dagger$ and leaves every orthogonal combination alone. The whole circuit is therefore the parity operator $(-1)^{b^\dagger b}$, and $A_n$ is the mean parity in $|n,1,0\rangle$. For $n=0$ the single photon is in $b$ with probability $v_2^2=\frac14$, so the mean parity is $\frac34-\frac14=\frac12$, in agreement with $A_0$.

On at most two signal photons, the kept operation is
\begin{equation}
K=\tfrac12\,{\rm diag}(1,1,-1),\qquad K^\dagger K=\tfrac14 .
\end{equation}
Because $K^\dagger K$ is a multiple of the identity, the success probability is $1/4$ for every superposition, and the herald reveals nothing about the $c_n$. Five random complex inputs, evolved in the full three-mode space, gave probability 1/4 and unit fidelity to within $10^{-10}$.

The restriction to two photons matters. For three,
\begin{equation}
A_3=(1-\sqrt2)^2\Big(\tfrac{1-\sqrt2}2+\tfrac3{\sqrt2}\Big)=2\sqrt2-\tfrac52\approx0.328,
\end{equation}
so $A_3/A_0\approx0.657$. A three-photon component would be weakened as well as left without a sign change, and the success probability would depend on the input.

\section{From matrix to couplers}

A chip needs $U$ as a sequence of two-mode elements. Let $W$ act on modes 1,2 and $V$ on modes 2,3:
\begin{equation}
W=\begin{pmatrix}u&s\\s&-u\end{pmatrix},\quad
V=\begin{pmatrix}c&d\\d&-c\end{pmatrix},\quad s^2=1-u^2,\quad c^2+d^2=1 .
\end{equation}
$W$ is itself a reflection $1-2ww^T$, with $w_1=2^{-1/4}$ and $w_2=-(1-1/\sqrt2)^{1/2}$. Since $V=V^T$ and $V^2=1$,
\begin{equation}
VWV=1-2(Vw)(Vw)^T,\qquad Vw=(w_1,\;c\,w_2,\;d\,w_2).
\end{equation}
This equals $U$ if $Vw=v$. The first components agree. The second requires
\begin{equation}
c^2=\frac{1/4}{1-1/\sqrt2}=\frac1{4-2\sqrt2}=\frac{2+\sqrt2}4,
\end{equation}
with $c>0$. Then $d^2w_2^2=w_2^2-\frac14=\frac34-\frac1{\sqrt2}=v_3^2$, and $d>0$ gives the right sign.

In a directional coupler the even and odd supermodes have indices differing by $\Delta n$. Apart from a common phase, which the bypassing guide must match, they acquire phases $\pm\theta$ over a length $\ell$, with $\theta=\pi\Delta n\,\ell/\lambda_0$. Back in the two guides,
\begin{equation}
C(\theta)=\begin{pmatrix}\cos\theta&i\sin\theta\\i\sin\theta&\cos\theta\end{pmatrix}.
\end{equation}
Quarter-wave phase shifters before and after supply the real signs. With $Q={\rm diag}(1,-i)$, the product $QCQ$ has diagonal $\cos\theta,-\cos\theta$ and off-diagonal $\sin\theta$, which is $V$ for $\cos\theta=c$. With $Q'={\rm diag}(-i,1)$ the diagonal is $-\cos\theta,\cos\theta$, which is $W$ for $\cos\theta=\sqrt2-1$.

For $\Delta n=0.040$, full transfer takes $1550\ {\rm nm}/0.080=19.38\ \mu$m. The outer couplers keep 0.8536 of the power in the input guide, so $\theta=22.50^\circ$ and $\ell=(22.50/90)\times19.38\approx4.84\ \mu$m. The middle coupler keeps 0.1716, so $\theta=65.53^\circ$ and $\ell\approx14.11\ \mu$m. Propagating the supermodes through the unrounded lengths, with the phase shifters, rebuilt every element of $U$ to within about $10^{-5}$, the tolerance of the test; the rounded lengths 4.84 and 14.11 $\mu$m leave errors of about $3\times10^{-4}$. Coupling in the bends is left out.

\section{The gate on a silicon chip}

Take the balanced input $(|0\rangle+|1\rangle+|2\rangle)/\sqrt3$. In the ideal circuit the detectors in modes 2 and 3 report $(1,0)$ with probability 0.2500, $(0,0)$ with 0.3374, $(0,1)$ with 0.0879, and two or more photons in total with 0.3247. Only the first outcome is kept. Below, each imperfection acts alone on this input, and fidelity means $\langle\psi|\rho|\psi\rangle$, where $\rho$ is the normalized kept state and $|\psi\rangle$ the ideal output.

\textbf{Loss.} Propagation at 2 dB/cm over 1 mm costs 0.2 dB, and a facet 1 dB. With detector efficiency 0.90, each photon survives with probability $\eta=0.90\times10^{-0.12}\approx0.683$. The loss is taken equal in all modes, so the signal output is treated as if it too ended on such a detector. Equal loss multiplies every single-photon amplitude by the same factor $\sqrt\eta$ and may be placed before or after the circuit; both placements gave the same result. The herald probability rises slightly, to 0.266, while the fidelity falls to 0.62. Placing the loss last explains the rise: true $(1,0)$ events contribute $0.25\,\eta\approx0.171$, and the remaining 0.095 are false heralds, in which surplus ancilla photons went missing. About 36\% of the heralds are false. They are not the whole cause of the low fidelity: the false heralds have fidelity 0.46, but the true ones reach only 0.71, because signal photons are lost as well.

\textbf{Number resolution.} If the mode-2 detector reports only a click, without loss, the herald probability is 0.513 and the fidelity 0.72. True events make up $0.250/0.513\approx0.49$ of the heralds; the fidelity is higher because the wrong states partly overlap the ideal one.

\textbf{Photon overlap.} If the squared overlap of the ancilla and signal wavepackets is 0.95, the fidelity is 0.937. The gate relies on interference between exchanged photons, so they must be indistinguishable.

\textbf{Geometry and temperature.} We assume an effective index of 2.40 for the guided mode and 1.44 for the oxide around it. Outside the guide the field decays at the rate $(2\pi/\lambda_0)\sqrt{2.40^2-1.44^2}\approx0.0078$ nm$^{-1}$. Taking the coupling to scale with this decay, gaps 5 nm too wide reduce it by the factor 0.962. The fidelity becomes 0.995 and the herald probability 0.2475. This decay rate is a one-dimensional estimate; an approximate (semivectorial) mode calculation for $500\times220$ nm strips gives about 0.009 nm$^{-1}$, a factor 0.955 and a fidelity of 0.993. If the mode-3 guide is 1 K warmer than the other two over 100 $\mu$m between the outer couplers, a thermo-optic coefficient of $1.8\times10^{-4}$ K$^{-1}$ gives a phase of 0.073 rad and a fidelity of 0.9998. The signal guide is more sensitive: the same warming there gives 0.9965. Width errors matter more than temperature. The effective index of such a strip changes by roughly 0.0014 per nm of width, so one guide 1 nm wider over 100 $\mu$m adds about 0.57 rad; the fidelity is then 0.99 for an ancilla guide and 0.80 for the signal guide, where the error is a phase $n\varphi$ that a tuned phase shifter can cancel. At 300 K a mode holds about $4\times10^{-14}$ thermal photons, which is negligible.

These inputs are rough values for silicon-on-insulator strip guides, not data from one device. The facet loss of 1 dB is a favourable choice, and it is counted once; a second such facet would lower $\eta$ to about 0.54. With loss taken equal in all modes, photon loss does the most harm: it moves the fidelity from 1 to 0.62, more than any other effect in this list. The ranking depends on that assumption. If the signal stays on the chip and suffers only the 0.2 dB of propagation while the herald modes keep $\eta\approx0.683$, the fidelity is 0.78, and the lack of number resolution (0.72) is then the larger fault. Combined effects were not calculated. The numerical output gives the main values to further digits.

\section*{Values computed for the example and the checks}
\begin{verbatim}
IDEAL GATE (dimensionless)
U row 1: -0.41421  +0.84090  +0.34831
U row 2: +0.84090  +0.50000  -0.20711
U row 3: +0.34831  -0.20711  +0.91421
reflection vector v: +0.84090  -0.50000  -0.20711
kept amplitude A_0 = +0.50000
kept amplitude A_1 = +0.50000
kept amplitude A_2 = -0.50000
kept amplitude A_3 = +0.32843
ratio A_3/A_0 = 0.6569
two modes only: smallest violation of sign conditions = 0.250
four-mode search: feasible solutions found = 4 of 12 starts
four-mode search: largest success probability = 0.25000
BALANCED INPUT (|0>+|1>+|2>)/sqrt(3), ideal circuit
P(herald 1,0) = 0.2500, fidelity = 1.0000
P(herald 0,0) = 0.3374
P(herald 0,1) = 0.0879
P(two or more photons in the ancilla modes) = 0.3247
SILICON CHIP (rough typical inputs)
wavelength = 1550 nm, photon energy = 0.800 eV
supermode index difference = 0.040
full-transfer length = 19.38 um
outer couplers: bar power = 0.8536, cross power = 0.1464
outer couplers: angle = 22.50 deg, length = 4.84 um
middle coupler: bar power = 0.1716, cross power = 0.8284
middle coupler: angle = 65.53 deg, length = 14.11 um
NEGLECTED EFFECTS, one at a time, balanced input
loss inputs: 2.0 dB/cm over 1.0 mm, facet 1.0 dB, detector 0.90
transmission per photon = 0.6827
loss: P(herald) = 0.2661, fidelity = 0.6198
no number resolution (lossless): P = 0.5131, fidelity = 0.7216
guide index = 2.40, cladding index = 1.44
evanescent decay constant = 0.00778 1/nm
gap wider by 5 nm: coupling factor = 0.9618
gap error: P = 0.2475, fidelity = 0.9949
thermo-optic coefficient = 1.8e-04 1/K, arm = 100 um
arm difference 1.0 K: phase = 0.0730 rad
arm phase: P = 0.2500, fidelity = 0.9998
squared photon overlap 0.95: P = 0.2537, fidelity = 0.9371
thermal photons per mode at 300 K = 3.7e-14
Kerr inputs: n2 = 5e-18 m^2/W, area = 0.1 um^2, pulse = 10 ps
Kerr phase of one photon over 1.0 mm = 2.6e-09 rad
\end{verbatim}
